**Stationary spectrum and segment roughness of a linearly smoothed edge**

The program treats an edge $h(x,t)$ with smoothing coefficients $\nu$ and $\kappa$ and white noise of strength $D$, for which $S(q)=D/(\nu q^2+\kappa q^4)$ at wavenumber $q\ne0$. It also treats the variance of a segment of length $L$ about its own mean, with crossover length $\xi=\sqrt{\kappa/\nu}$. It asserts that the spectrum, its logarithmic slopes and its time dependence agree with covariance matrices of a real-space lattice, obtained without the mode solution. The largest relative deviations are 0.5% for the stationary spectrum and 0.6% for the spectrum at 60 s. Further assertions compare the segment formula with the lattice and with spectral quadrature, the quadrature with the short-segment law, the formula with the long-segment law, and $D$ with simulated random removal events. For the model resist line, the stationary rms roughness of a 50 nm segment is 0.22 nm, while 60 s of plasma leaves 0.56 nm because long-wavelength initial roughness survives. The output also sizes depth variation, thermal noise, finite removal units and the slope nonlinearity; for the last, the program asserts that halving the time step changes the result little.

## Numerical verification

```python
# Result under test: an edge h(x,t) with
#   dh/dt = nu h'' - kappa h'''' + eta,  <eta eta> = 2 D delta(x) delta(t)
# has the stationary two-sided spectrum S(q) = D/(nu q^2 + kappa q^4), q != 0,
# and a segment of length L (own mean removed) has the variance
#   (D/nu) [L/6 - xi/2 + xi^2/L - xi^3/L^2 (1 - exp(-L/xi))], xi = sqrt(kappa/nu).
# Variance = integral of S dq/(2 pi). Lengths in nm, times in s.
# H: sidewall height, v: recession speed, Omega: volume of one removed unit,
# 2 D = Omega v / H for the depth-averaged edge.
import numpy as np
from scipy.constants import k as k_boltzmann
from scipy.linalg import expm, solve_continuous_lyapunov
from scipy.optimize import brentq

H, v, Omega = 50.0, 0.1, 8.0
nu, kappa, t_process = 1.0, 25.0, 60.0
sigma0, corr0 = 1.5, 20.0
temperature, surface_energy = 330.0, 0.04
D = Omega * v / (2 * H)
xi = np.sqrt(kappa / nu)
rng = np.random.default_rng(12345)


def rate(q):
    return nu * q**2 + kappa * q**4


def stationary(q):
    return D / rate(q)


def initial(q):
    return 2 * sigma0**2 * corr0 / (1 + (q * corr0)**2)


def noise_part(q, t):
    return -stationary(q) * np.expm1(-2 * rate(q) * t)


def leftover(q, t):
    return initial(q) * np.exp(-2 * rate(q) * t)


def slope_formula(q):
    return 2 + 2 * (q * xi)**2 / (1 + (q * xi)**2)


def segment_variance(L):
    return D / nu * (L / 6 - xi / 2 + xi**2 / L
                     - xi**3 / L**2 * (-np.expm1(-L / xi)))


# Midpoint quadrature of a spectrum with the segment filter
dq = 5e-4
q_grid = (np.arange(80000) + 0.5) * dq


def filtered(spectrum, L):
    window = 1 - np.sinc(q_grid * L / (2 * np.pi))**2
    return np.sum(spectrum * window) * dq / np.pi


# Noise strength from random, independent removal events
ring_mc, time_mc, samples = 50.0, 10.0, 20000
counts = rng.poisson(v * H / Omega * ring_mc * time_mc, samples)
owner = np.repeat(np.arange(samples), counts)
places = rng.uniform(0, ring_mc, counts.sum())
moment = Omega / H * np.bincount(
    owner, weights=np.cos(2 * np.pi * places / ring_mc), minlength=samples)
D_events = moment.var() / (time_mc * ring_mc)
assert abs(D_events / D - 1) < 0.05  # sampling error is about 1 percent

# Real-space lattice on a ring: covariance without use of the mode solution
N, dx = 400, 1.0
ring = N * dx
one = np.eye(N)
lap = (np.roll(one, 1, 0) + np.roll(one, -1, 0) - 2 * one) / dx**2
A = nu * lap - kappa * lap @ lap
Q = 2 * D / dx * one
# Damping acts on the mean only, which otherwise has no stationary state
C_inf = solve_continuous_lyapunov(A - np.ones((N, N)) / N, -Q)


def lattice_spectrum(C, n):
    wave = np.exp(2j * np.pi * n * np.arange(N) / N)
    return (wave.conj() @ C @ wave).real * dx / N


worst_stationary = 0.0
for n in (1, 2, 4, 8, 13):
    q = 2 * np.pi * n / ring
    err = abs(lattice_spectrum(C_inf, n) / stationary(q) - 1)
    worst_stationary = max(worst_stationary, err)
assert worst_stationary < 0.01  # lattice error of order (q dx)^2

for n in (5, 13, 30):
    q = 2 * np.pi * n / ring
    ratio = lattice_spectrum(C_inf, n + 1) / lattice_spectrum(C_inf, n - 1)
    slope = -np.log(ratio) / np.log((n + 1) / (n - 1))
    assert abs(slope - slope_formula(q)) < 0.1  # lattice error at n = 30

# Time evolution by repeated doubling of a very short interval
doublings = 20
dt = t_process / 2**doublings
E_half = expm(A * dt / 2)
E = E_half @ E_half
C_noise = dt / 6 * (Q + 4 * E_half @ Q @ E_half.T + E @ Q @ E.T)
for _ in range(doublings):
    C_noise = C_noise + E @ C_noise @ E.T
    E = E @ E
site = np.arange(N)
gap = np.abs(site[:, None] - site[None, :])
gap = np.minimum(gap, N - gap) * dx
C_left = E @ (sigma0**2 * np.exp(-gap / corr0)) @ E.T
worst_time = 0.0
for n in (2, 4, 8):
    q = 2 * np.pi * n / ring
    e1 = lattice_spectrum(C_noise, n) / noise_part(q, t_process) - 1
    e2 = lattice_spectrum(C_left, n) / leftover(q, t_process) - 1
    worst_time = max(worst_time, abs(e1), abs(e2))
assert worst_time < 0.02  # lattice error of the decay rate, times 2 t
mean_variance = C_noise.mean()
assert abs(mean_variance / (2 * D * t_process / ring) - 1) < 1e-5

# Segment variance: lattice covariance, quadrature, and both limits
L_main = 50.0
m = int(L_main / dx)
block = C_inf[:m, :m]
lattice_segment = np.trace(block) / m - block.mean()
ring_segment = segment_variance(L_main) - D * L_main**2 / (12 * nu * ring)
assert abs(lattice_segment / ring_segment - 1) < 0.01
lengths = (10.0, 20.0, 50.0, 100.0, 200.0)
for L in lengths:
    numeric = filtered(stationary(q_grid), L)
    assert abs(numeric / segment_variance(L) - 1) < 1e-3
short, long = 0.01 * xi, 1000 * xi
assert abs(filtered(stationary(q_grid), short)
           / (D * short**2 / (24 * nu * xi)) - 1) < 0.01
assert abs(segment_variance(long) / (D * long / (6 * nu)) - 1) < 0.01

# Longest wavelength whose noise part has reached 95 percent
q95 = brentq(lambda q: noise_part(q, t_process) / stationary(q) - 0.95,
             1e-3, 2.0)

# Neglected effects for the 50 nm segment
floor = segment_variance(L_main)
start_var = filtered(initial(q_grid), L_main)
noise_var = filtered(noise_part(q_grid, t_process), L_main)
left_var = filtered(leftover(q_grid, t_process), L_main)
t_equal = brentq(lambda t: filtered(leftover(q_grid, t)
                                    - noise_part(q_grid, t), L_main),
                 60.0, 20000.0)
depth_spectrum = np.zeros_like(q_grid)
for n in range(1, 301):
    depth_spectrum += stationary(np.sqrt(q_grid**2 + (n * np.pi / H)**2))
depth_var = filtered(depth_spectrum, L_main)
thermal_area = k_boltzmann * temperature / surface_energy * 1e18
thermal_var = filtered(kappa * thermal_area / H
                       / (nu + kappa * q_grid**2), L_main)
unit_size = Omega**(1 / 3)
unit_var = filtered(stationary(q_grid)
                    * np.sinc(q_grid * unit_size / (2 * np.pi))**2, L_main)

# Slope nonlinearity (v/2)(h')^2 acting on the decaying initial roughness
M, copies = 256, 64
step_x = ring / M
q_ring = 2 * np.pi * np.fft.rfftfreq(M, step_x)
start = np.fft.rfft(rng.standard_normal((copies, M)), axis=1)
start = start * np.sqrt(initial(q_ring) / step_x)
start[:, 0] = 0


def nonlinear_effect(step):
    decay = np.exp(-rate(q_ring) * step)
    weight = np.full_like(q_ring, step)
    weight[1:] = (1 - decay[1:]) / rate(q_ring[1:])
    modes = start.copy()
    for _ in range(round(t_process / step)):
        tilt = np.fft.irfft(1j * q_ring * modes, M, axis=1)
        force = np.fft.rfft(v / 2 * tilt**2, axis=1)
        modes = decay * modes + weight * force
        modes[:, 0] = 0
    full = np.fft.irfft(modes, M, axis=1)
    linear = np.fft.irfft(start * np.exp(-rate(q_ring) * t_process),
                          M, axis=1)
    return ((full - linear).std() / linear.std(),
            full.var() / linear.var() - 1)


coarse, fine = nonlinear_effect(0.1), nonlinear_effect(0.05)
assert abs(coarse[0] / fine[0] - 1) < 0.1  # first-order time stepping
assert abs(coarse[1] - fine[1]) < 0.01

print(f"sidewall height H = {H:.0f} nm, recession speed v = {v:.2f} nm/s")
print(f"removed unit volume = {Omega:.1f} nm^3, size = {unit_size:.2f} nm")
print(f"nu = {nu:.2f} nm^2/s, kappa = {kappa:.1f} nm^4/s")
print(f"noise strength D = {D:.5f} nm^3/s, D/nu = {D/nu:.5f} nm")
print(f"D from random removal events = {D_events:.5f} nm^3/s")
print(f"xi = {xi:.2f} nm, crossover wavelength = {2*np.pi*xi:.2f} nm")
print(f"process time = {t_process:.0f} s, removed depth = {v*t_process:.1f} nm")
print(f"initial rms = {sigma0:.2f} nm, correlation length = {corr0:.0f} nm")
print(f"largest lattice deviation, stationary S = {worst_stationary:.2e}")
print(f"largest lattice deviation, S at 60 s = {worst_time:.2e}")
print(f"variance of mean on {ring:.0f} nm ring at 60 s = "
      f"{mean_variance:.5f} nm^2")
print(f"50 nm segment on ring: lattice {lattice_segment:.5f}, "
      f"formula {ring_segment:.5f} nm^2")
print("Spectra: stationary, noise part at 60 s, leftover at 60 s (nm^3);")
print("memory time 1/(2 omega) (s); slope d ln S / d ln wavelength")
for wavelength in (10.0, 20.0, 50.0, 100.0, 200.0):
    q = 2 * np.pi / wavelength
    print(f"wavelength {wavelength:.0f} nm: {stationary(q):.4g}, "
          f"{noise_part(q, t_process):.4g}, {leftover(q, t_process):.3g}; "
          f"{1/(2*rate(q)):.3g}; {slope_formula(q):.3f}")
print(f"longest wavelength with 95% noise part at 60 s = "
      f"{2*np.pi/q95:.1f} nm")
print("Stationary segment rms w (nm) and local exponent d ln w / d ln L")
for L in lengths:
    exponent = np.log(segment_variance(1.001 * L)
                      / segment_variance(L / 1.001)) / (4 * np.log(1.001))
    print(f"L = {L:.0f} nm: w = {np.sqrt(segment_variance(L)):.4f}, "
          f"exponent {exponent:.3f}")
print("Variances for the 50 nm segment (nm^2):")
print(f"stationary depth-averaged noise floor = {floor:.5f}")
print(f"initial roughness before plasma = {start_var:.3f}")
print(f"noise part at 60 s = {noise_var:.5f}")
print(f"leftover initial roughness at 60 s = {left_var:.4f}")
print(f"total rms before = {np.sqrt(start_var):.2f} nm, "
      f"at 60 s = {np.sqrt(noise_var+left_var):.3f} nm")
print(f"leftover equals noise part at t = {t_equal:.0f} s, "
      f"removed depth {v*t_equal:.0f} nm")
print(f"height-averaged extra stationary variance = {depth_var:.4f} nm^2")
print(f"height-averaged stationary rms = {np.sqrt(floor+depth_var):.3f} nm")
print(f"temperature = {temperature:.0f} K, "
      f"surface energy = {surface_energy:.3f} J/m^2")
print(f"extra variance from thermal diffusion noise = {thermal_var:.5f} nm^2")
print(f"floor change from finite unit size = {100*(unit_var/floor-1):.2f} %")
print(f"nonlinearity at 60 s: rms profile change = {100*fine[0]:.2f} %")
print(f"nonlinearity at 60 s: variance change = {100*fine[1]:.2f} %")
print("verified")
```

Running it gives:

```
sidewall height H = 50 nm, recession speed v = 0.10 nm/s
removed unit volume = 8.0 nm^3, size = 2.00 nm
nu = 1.00 nm^2/s, kappa = 25.0 nm^4/s
noise strength D = 0.00800 nm^3/s, D/nu = 0.00800 nm
D from random removal events = 0.00798 nm^3/s
xi = 5.00 nm, crossover wavelength = 31.42 nm
process time = 60 s, removed depth = 6.0 nm
initial rms = 1.50 nm, correlation length = 20 nm
largest lattice deviation, stationary S = 5.26e-03
largest lattice deviation, S at 60 s = 5.96e-03
variance of mean on 400 nm ring at 60 s = 0.00240 nm^2
50 nm segment on ring: lattice 0.04618, formula 0.04610 nm^2
Spectra: stationary, noise part at 60 s, leftover at 60 s (nm^3);
memory time 1/(2 omega) (s); slope d ln S / d ln wavelength
wavelength 10 nm: 0.001864, 0.001864, 1.31e-224; 0.117; 3.816
wavelength 20 nm: 0.02338, 0.02338, 3.25e-18; 1.46; 3.423
wavelength 50 nm: 0.3632, 0.3374, 0.875; 22.7; 2.566
wavelength 100 nm: 1.844, 0.7484, 20.7; 115; 2.180
wavelength 200 nm: 7.911, 0.904, 57.2; 494; 2.048
longest wavelength with 95% noise part at 60 s = 47.6 nm
Stationary segment rms w (nm) and local exponent d ln w / d ln L
L = 10 nm: w = 0.0685, exponent 0.845
L = 20 nm: w = 0.1192, exponent 0.753
L = 50 nm: w = 0.2242, exponent 0.631
L = 100 nm: w = 0.3395, exponent 0.571
L = 200 nm: w = 0.4976, exponent 0.536
Variances for the 50 nm segment (nm^2):
stationary depth-averaged noise floor = 0.05027
initial roughness before plasma = 1.109
noise part at 60 s = 0.02005
leftover initial roughness at 60 s = 0.2901
total rms before = 1.05 nm, at 60 s = 0.557 nm
leftover equals noise part at t = 626 s, removed depth 63 nm
height-averaged extra stationary variance = 0.0415 nm^2
height-averaged stationary rms = 0.303 nm
temperature = 330 K, surface energy = 0.040 J/m^2
extra variance from thermal diffusion noise = 0.00465 nm^2
floor change from finite unit size = -0.40 %
nonlinearity at 60 s: rms profile change = 1.07 %
nonlinearity at 60 s: variance change = 0.03 %
verified
```
